# Mean output of a thermally fluctuating two-state magnetic bit: verification in Python

```python
"""
Result under test: a two-state magnetic bit s = +1 or -1 with energies
-s*eps and a common attempt frequency f0 has the stationary mean
    <s> = tanh(x),   x = eps/(kB*T) = Ms*V*B/(kB*T),
whatever f0 is.  f0 sets only the relaxation time and the sampling noise.

Symbols: sigma = K*V/(kB*T) zero-field barrier in units of kB*T,
h = B/(2K/Ms) reduced field, x = 2*sigma*h reduced bias,
theta = angle between moment and easy axis, u = cos(theta),
tau = relaxation time, window = averaging time.
Reduced macrospin energy: sigma*sin(theta)^2 - x*cos(theta).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm, null_space
from scipy.optimize import minimize_scalar


def numerical_barriers(sigma, x):
    """Barriers out of + and out of -, searched on the energy landscape."""
    def energy(theta):
        return sigma * np.sin(theta)**2 - x * np.cos(theta)
    top = minimize_scalar(lambda t: -energy(t), bounds=(0.0, np.pi),
                          method="bounded", options={"xatol": 1e-10})
    grid = np.linspace(0.0, np.pi, 4001)
    values = energy(grid)
    left = grid < top.x
    return -top.fun - values[left].min(), -top.fun - values[~left].min()


def rate_matrix(leave_plus, leave_minus):
    return np.array([[-leave_plus, leave_minus],
                     [leave_plus, -leave_minus]])


def stationary_mean(leave_plus, leave_minus):
    """Mean of s from the null vector of the master-equation matrix."""
    vector = null_space(rate_matrix(leave_plus, leave_minus))[:, 0]
    return (vector[0] - vector[1]) / vector.sum()


def relaxation_time(f0, sigma, x):
    h = x / (2 * sigma)
    return 1 / (2 * f0 * np.exp(-sigma * (1 + h**2)) * np.cosh(x))


def window_variance(mean, tau, window):
    r = tau / window
    return (1 - mean**2) * 2 * r * (1 - r * (1 - np.exp(-1 / r)))


def sphere_averages(sigma, x):
    """Well-occupation difference and <cos(theta)> by quadrature."""
    split = -x / (2 * sigma)

    def weight(u):
        return np.exp(sigma * (u * u - 1) + x * u - abs(x))

    def integral(f, a, b):
        return quad(f, a, b, epsabs=0, epsrel=1e-11, limit=300)[0]
    z_plus = integral(weight, split, 1)
    z_minus = integral(weight, -1, split)
    first = (integral(lambda u: u * weight(u), split, 1)
             + integral(lambda u: u * weight(u), -1, split))
    total = z_plus + z_minus
    return (z_plus - z_minus) / total, first / total


# ---- landscape, stationary mean, unequal prefactors -------------------
largest_deviation = 0.0
for sigma_t, x_t in [(8.0, -1.5), (12.0, 0.4), (20.0, 2.0)]:
    h_t = x_t / (2 * sigma_t)
    b_plus, b_minus = numerical_barriers(sigma_t, x_t)
    assert abs(b_plus - sigma_t * (1 + h_t)**2) < 1e-8
    assert abs(b_minus - sigma_t * (1 - h_t)**2) < 1e-8
    for f0_t in (1e6, 1e9, 1e12):
        g_plus = f0_t * np.exp(-b_plus)
        g_minus = f0_t * np.exp(-b_minus)
        deviation = abs(stationary_mean(g_plus, g_minus) - np.tanh(x_t))
        largest_deviation = max(largest_deviation, deviation)
        shifted = np.tanh(x_t + 0.5 * np.log(1 / 3))
        assert abs(stationary_mean(3 * g_plus, g_minus) - shifted) < 1e-8
assert largest_deviation < 1e-8

# ---- worked example: model disc ---------------------------------------
diameter, thickness = 20e-9, 1e-9
Ms, K, T, B = 1.0e6, 1.6e5, 300.0, 10e-3
kT = constants.k * T
volume = np.pi * diameter**2 / 4 * thickness
moment = Ms * volume
sigma = K * volume / kT
B_K = 2 * K / Ms
h = B / B_K
x = moment * B / kT
mean = np.tanh(x)
barrier_plus, barrier_minus = numerical_barriers(sigma, x)

print(f"diameter {diameter*1e9:.0f} nm, thickness {thickness*1e9:.0f} nm")
print(f"Ms = {Ms:.2e} A/m, K = {K:.2e} J/m^3")
print(f"temperature = {T:.0f} K, field B = {B*1e3:.0f} mT")
print(f"volume = {volume*1e27:.2f} nm^3")
print(f"moment = {moment:.4e} A m^2")
print(f"thermal energy kB*T = {kT:.4e} J")
print(f"bias energy eps = {moment*B:.4e} J")
print(f"sigma = {sigma:.4f} (dimensionless)")
print(f"anisotropy field = {B_K*1e3:.0f} mT, h = {h:.5f}")
print(f"bias x = {x:.4f} (dimensionless)")
print(f"barrier out of + = {barrier_plus:.4f} kB*T")
print(f"barrier out of - = {barrier_minus:.4f} kB*T")
print(f"mean output tanh(x) = {mean:.4f}")
print(f"probability of + = {(1+mean)/2:.4f}")
print(f"field for x = 1: {kT/moment*1e3:.3f} mT")
for field in (-20e-3, -10e-3, 0.0, 5e-3, 20e-3, 40e-3):
    print(f"B = {field*1e3:.0f} mT: tanh(x) = "
          f"{np.tanh(moment*field/kT):.4f}")
print(f"largest |null vector - tanh|, f0 1e6 to 1e12 /s: "
      f"{largest_deviation:.1e}")

# ---- relaxation and random telegraph trajectories ---------------------
rng = np.random.default_rng(20)
n_runs, n_dwells = 20000, 220
window = 2e-3
target_error = 0.01
signs = np.where(np.arange(n_dwells) % 2 == 0, -1.0, 1.0)
print(f"simulation: {n_runs} runs, window {window*1e3:.0f} ms")
for f0 in (1e8, 1e9, 1e10):
    g_plus = f0 * np.exp(-barrier_plus)
    g_minus = f0 * np.exp(-barrier_minus)
    tau = relaxation_time(f0, sigma, x)

    # relaxation from the - state, by matrix exponential
    for t in (0.3 * tau, 1.7 * tau):
        p = expm(rate_matrix(g_plus, g_minus) * t) @ np.array([0.0, 1.0])
        predicted = mean + (-1 - mean) * np.exp(-t / tau)
        assert abs(p[0] - p[1] - predicted) < 1e-7

    # every run starts in -, and 12 tau are discarded before averaging
    start = 12 * tau
    scale = np.where(signs > 0, 1 / g_plus, 1 / g_minus)
    ends = np.cumsum(rng.exponential(scale, (n_runs, n_dwells)), axis=1)
    assert ends[:, -1].min() > start + window
    ends = np.clip(ends, start, start + window)
    durations = np.diff(ends, axis=1, prepend=start)
    averages = durations @ signs / window
    variance = window_variance(mean, tau, window)
    # five standard errors for the mean; 5 % for a variance whose own
    # statistical error is about 1 %
    assert abs(averages.mean() - mean) < 5 * np.sqrt(variance / n_runs)
    assert abs(averages.var() / variance - 1) < 0.05

    needed = 2 * tau * (1 - mean**2) / target_error**2
    reached = np.sqrt(window_variance(mean, tau, needed))
    assert abs(reached / target_error - 1) < 1e-3
    print(f"f0 = {f0:.0e} /s: relaxation time = {tau*1e6:.2f} us")
    print(f"  simulated mean = {averages.mean():.4f}")
    print(f"  spread: simulated {averages.std():.4f}, "
          f"formula {np.sqrt(variance):.4f}")
    print(f"  time for standard error {target_error}: {needed*1e3:.1f} ms")

# ---- continuous macrospin: size of the correction ---------------------
plain_errors, corrected_errors = [], []
for s in (40.0, 80.0):
    occupation, _ = sphere_averages(s, x)
    plain_errors.append(np.tanh(x) - occupation)
    corrected_errors.append(
        np.tanh(x - np.arctanh(x / (2 * s))) - occupation)
plain_order = np.log2(plain_errors[0] / plain_errors[1])
corrected_order = np.log2(corrected_errors[0] / corrected_errors[1])
# finite-sigma terms shift the observed orders by a few hundredths
assert abs(plain_order - 1) < 0.10
assert abs(corrected_order - 2) < 0.15

occupation, projection = sphere_averages(sigma, x)
corrected = np.tanh(x - np.arctanh(h))
p_plus, p_minus = (1 + occupation) / 2, (1 - occupation) / 2
tilt_estimate = (p_plus * (1 - 1 / (2 * sigma * (1 + h)))
                 - p_minus * (1 - 1 / (2 * sigma * (1 - h))))
# neglected terms are of order 1/sigma^2, a few thousandths here
assert abs(tilt_estimate - projection) < 0.005
assert abs(corrected - occupation) < 0.2 * abs(mean - occupation)

numerator = quad(lambda u: u * np.exp(x * u), -1, 1)[0]
denominator = quad(lambda u: np.exp(x * u), -1, 1)[0]
no_barrier = numerator / denominator
assert abs(no_barrier - (1 / np.tanh(x) - 1 / x)) < 1e-10

print(f"macrospin well difference, quadrature = {occupation:.4f}")
print(f"corrected tanh(x - artanh h) = {corrected:.4f}")
print(f"macrospin <cos theta>, quadrature = {projection:.4f}")
print(f"<cos theta> from in-well tilt estimate = {tilt_estimate:.4f}")
print(f"zero-barrier <cos theta> at same x = {no_barrier:.4f}")
print(f"error order in 1/sigma, plain tanh: {plain_order:.3f}")
print(f"error order in 1/sigma, corrected: {corrected_order:.3f}")
print("done: every assertion held")
```

Printed output:

```
diameter 20 nm, thickness 1 nm
Ms = 1.00e+06 A/m, K = 1.60e+05 J/m^3
temperature = 300 K, field B = 10 mT
volume = 314.16 nm^3
moment = 3.1416e-19 A m^2
thermal energy kB*T = 4.1419e-21 J
bias energy eps = 3.1416e-21 J
sigma = 12.1357 (dimensionless)
anisotropy field = 320 mT, h = 0.03125
bias x = 0.7585 (dimensionless)
barrier out of + = 12.9060 kB*T
barrier out of - = 11.3891 kB*T
mean output tanh(x) = 0.6402
probability of + = 0.8201
field for x = 1: 13.184 mT
B = -20 mT: tanh(x) = -0.9082
B = -10 mT: tanh(x) = -0.6402
B = 0 mT: tanh(x) = 0.0000
B = 5 mT: tanh(x) = 0.3620
B = 20 mT: tanh(x) = 0.9082
B = 40 mT: tanh(x) = 0.9954
largest |null vector - tanh|, f0 1e6 to 1e12 /s: 4.4e-16
simulation: 20000 runs, window 2 ms
f0 = 1e+08 /s: relaxation time = 724.57 us
  simulated mean = 0.6383
  spread: simulated 0.5311, formula 0.5315
  time for standard error 0.01: 8552.3 ms
f0 = 1e+09 /s: relaxation time = 72.46 us
  simulated mean = 0.6398
  spread: simulated 0.2028, formula 0.2030
  time for standard error 0.01: 855.2 ms
f0 = 1e+10 /s: relaxation time = 7.25 us
  simulated mean = 0.6400
  spread: simulated 0.0654, formula 0.0653
  time for standard error 0.01: 85.5 ms
macrospin well difference, quadrature = 0.6193
corrected tanh(x - artanh h) = 0.6214
macrospin <cos theta>, quadrature = 0.5927
<cos theta> from in-well tilt estimate = 0.5950
zero-barrier <cos theta> at same x = 0.2436
error order in 1/sigma, plain tanh: 1.024
error order in 1/sigma, corrected: 2.059
done: every assertion held
```
